# Elastic strain energy of a misfitting spherical nucleus in hafnia: a program that tests the result

```python
"""Strain energy of a misfitting spherical nucleus in an elastic matrix.

Result under test: a sphere with stress-free linear expansion eps, in an
infinite isotropic matrix with the same Young modulus E and Poisson ratio nu,
stores (sphere plus matrix) w = E eps^2/(1-nu) per unit sphere volume.
K: bulk modulus, mu: shear modulus, alpha: constrained/free expansion.
g: driving free energy per volume, gamma: interface energy per area.
Independent roads: radial finite elements and Fourier-direction averages.
"""
import numpy as np
from scipy.constants import e as charge, k as boltzmann, zero_Celsius
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def bulk_shear(young, poisson):
    return young / (3 * (1 - 2 * poisson)), young / (2 * (1 + poisson))


def radial_solution(inner, outer, misfit, b, clamped=False):
    """Minimise elastic energy for sphere radius 1 in a shell of radius b.

    inner and outer are (K, mu). Returns nodes, displacement, and the
    energies of sphere and shell, each per unit sphere volume.
    """
    n_in = 50
    r = np.concatenate([np.linspace(0, 1, n_in + 1),
                        np.geomspace(1, b, 1501)[1:]])
    h = np.diff(r)
    inside = np.arange(len(h)) < n_in

    def stiffness(moduli):
        bulk, shear = moduli
        lam = bulk - 2 * shear / 3
        return np.array([[lam + 2 * shear, 2 * lam],
                         [2 * lam, 4 * lam + 4 * shear]])

    D = np.where(inside[:, None, None], stiffness(inner), stiffness(outer))
    free_strain = np.where(inside[:, None], misfit, 0.0) * np.ones(2)
    ke = np.zeros((len(h), 2, 2))
    fe = np.zeros((len(h), 2))
    samples = []
    for x, weight in zip(*np.polynomial.legendre.leggauss(3)):
        s = (1 + x) / 2
        radius = r[:-1] + s * h
        B = np.empty((len(h), 2, 2))
        B[:, 0, 0], B[:, 0, 1] = -1 / h, 1 / h
        B[:, 1, 0], B[:, 1, 1] = (1 - s) / radius, s / radius
        measure = weight * h / 2 * radius**2
        ke += np.einsum('e,eai,eab,ebj->eij', measure, B, D, B)
        fe += np.einsum('e,eai,eab,eb->ei', measure, B, D, free_strain)
        samples.append((B, measure))
    diagonal = np.zeros(len(r))
    load = np.zeros(len(r))
    diagonal[:-1] += ke[:, 0, 0]
    diagonal[1:] += ke[:, 1, 1]
    load[:-1] += fe[:, 0]
    load[1:] += fe[:, 1]
    last = len(r) - 1 if clamped else len(r)
    count = last - 1
    band = np.zeros((3, count))
    band[1] = diagonal[1:last]
    band[0, 1:] = ke[1:last - 1, 0, 1]
    band[2, :-1] = ke[1:last - 1, 0, 1]
    u = np.zeros(len(r))
    u[1:last] = solve_banded((1, 1), band, load[1:last])
    pairs = np.column_stack([u[:-1], u[1:]])
    energy = np.zeros(len(h))
    for B, measure in samples:
        strain = np.einsum('eai,ei->ea', B, pairs) - free_strain
        energy += 1.5 * measure * np.einsum('ea,eab,eb->e', strain, D, strain)
    return r, u, energy[inside].sum(), energy[~inside].sum()


def cubic_tensor(bulk, c_prime, c44):
    """Stiffness from K, C'=(C11-C12)/2 and C44."""
    I = np.eye(3)
    c12 = bulk - 2 * c_prime / 3
    C = c12 * np.einsum('ij,kl->ijkl', I, I)
    C += c44 * (np.einsum('ik,jl->ijkl', I, I)
                + np.einsum('il,jk->ijkl', I, I))
    for i in range(3):
        C[i, i, i, i] += 2 * (c_prime - c44)
    return C


def direction_energy(C, eigenstrain):
    """Sphere average and direction-resolved misfit energy density."""
    z, wz = np.polynomial.legendre.leggauss(24)
    phi = 2 * np.pi * np.arange(48) / 48
    Z, P = np.meshgrid(z, phi, indexing='ij')
    S = np.sqrt(1 - Z**2)
    n = np.stack([S * np.cos(P), S * np.sin(P), Z], axis=-1).reshape(-1, 3)
    weights = np.repeat(wz / (2 * len(phi)), len(phi))
    stress = np.einsum('ijkl,kl->ij', C, eigenstrain)
    traction = n @ stress
    acoustic = np.einsum('aj,ijkl,al->aik', n, C, n, optimize=True)
    response = np.linalg.solve(acoustic, traction[:, :, None])[:, :, 0]
    values = 0.5 * (np.sum(stress * eigenstrain)
                    - np.sum(traction * response, axis=1))
    return weights @ values, values


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Exercise data and derived formulas
E, nu, eps = 200e9, 0.3, 0.01
K, mu = bulk_shear(E, nu)
alpha = (1 + nu) / (3 * (1 - nu))
w = E * eps**2 / (1 - nu)
sigma_in = -2 * E * eps / (3 * (1 - nu))
hoop_out = E * eps / (3 * (1 - nu))
w_rigid = 4.5 * K * eps**2

# Radial minimisation: large matrix, small free and clamped shells, then
# a nearly rigid matrix
r, u, fem_in, fem_out = radial_solution((K, mu), (K, mu), eps, 30.0)
edge = 50
assert close(fem_in + fem_out, w, 2e-4)
assert close(fem_in, (1 - alpha) * w, 3e-4)
assert close(fem_out, alpha * w, 3e-4)
assert close(u[edge], alpha * eps, 2e-4)
assert close(3 * K * (u[edge] - eps), sigma_in, 3e-4)
slope = (u[edge + 1] - u[edge]) / (r[edge + 1] - r[edge])
fem_hoop = ((K - 2 * mu / 3) * (slope + 2 * u[edge]) + 2 * mu * u[edge])
# The one-sided slope has an error of first order in the element size.
assert close(fem_hoop, hoop_out, 0.01)
for other_nu in (0.1, 0.45):
    other = bulk_shear(E, other_nu)
    result = radial_solution(other, other, eps, 30.0)
    assert close(result[2] + result[3], E * eps**2 / (1 - other_nu), 5e-4)
free = radial_solution((K, mu), (K, mu), eps, 2.0)
fixed = radial_solution((K, mu), (K, mu), eps, 2.0, clamped=True)
assert close(free[2] + free[3], w * (1 - 1 / 8), 2e-4)
assert close(fixed[2] + fixed[3], w * (1 + 3 * K / (4 * mu) / 8), 2e-4)
stiff = radial_solution((K, mu), (1e5 * K, 1e5 * mu), eps, 30.0)
assert close(stiff[2] + stiff[3], w_rigid, 2e-4)

# A softer nucleus; a second case changes its Poisson ratio too
soft_factor = 0.8


def mismatch_energy(bulk_in):
    return 18 * bulk_in * mu * eps**2 / (3 * bulk_in + 4 * mu)


for inner in (bulk_shear(soft_factor * E, nu), bulk_shear(0.5 * E, 0.2)):
    result = radial_solution(inner, (K, mu), eps, 30.0)
    assert close(result[2] + result[3], mismatch_energy(inner[0]), 3e-4)
w_soft = mismatch_energy(soft_factor * K)

# Fourier directions: shape independence, shear energy and additivity
C_iso = cubic_tensor(K, mu, mu)
dilation = eps * np.eye(3)
w_direction, direction_values = direction_energy(C_iso, dilation)
assert close(w_direction, w, 1e-10)
assert np.ptp(direction_values) < 1e-9 * w
shear = 0.08
shear_strain = np.zeros((3, 3))
shear_strain[0, 2] = shear_strain[2, 0] = shear
shear_factor = (7 - 5 * nu) / (15 * (1 - nu))
w_shear = 2 * mu * shear**2 * shear_factor
assert close(direction_energy(C_iso, shear_strain)[0], w_shear, 1e-9)
combined = direction_energy(C_iso, dilation + shear_strain)[0]
assert close(combined, w + w_shear, 1e-9)
traceless = np.diag([0.02, -0.005, -0.015])
assert close(direction_energy(C_iso, traceless)[0],
             mu * np.sum(traceless**2) * shear_factor, 1e-9)

# Cubic anisotropy at fixed K and fixed uniform-strain average of mu
zener = 1.5
c_prime = 5 * mu / (2 + 3 * zener)
C_cubic = cubic_tensor(K, c_prime, zener * c_prime)
w_cubic = direction_energy(C_cubic, dilation)[0]

# Nucleation example with rough or chosen hafnia-like inputs
unit_volume = 0.034e-27
drive_meV = 30.0
g = drive_meV * 1e-3 * charge / unit_volume
gamma = 0.05
temperature = 600 + zero_Celsius
thickness = 10e-9
assert g > w


def critical(net_drive):
    return (2 * gamma / net_drive,
            16 * np.pi * gamma**3 / (3 * net_drive**2))


r_star, barrier = critical(g - w)
r_zero, barrier_zero = critical(g)
for strain_energy, radius, height in ((fem_in + fem_out, r_star, barrier),
                                      (0.0, r_zero, barrier_zero)):
    def negative_eV(x_nm, cost=strain_energy):
        x = x_nm * 1e-9
        return -(4 * np.pi * gamma * x**2
                 - 4 * np.pi / 3 * (g - cost) * x**3) / charge
    peak = minimize_scalar(negative_eV, bounds=(0.05, 3), method='bounded',
                           options={'xatol': 1e-8})
    assert close(peak.x * 1e-9, radius, 5e-4)
    assert close(-peak.fun * charge, height, 5e-4)
# With g below w, the free energy rises at every radius.
radii = np.linspace(0.01e-9, 100e-9, 2000)
weak = (4 * np.pi * gamma * radii**2
        + 4 * np.pi / 3 * (w - 0.9 * w) * radii**3)
assert np.all(np.diff(weak) > 0)

units_in_nucleus = 4 * np.pi * r_star**3 / (3 * unit_volume)
kT = boltzmann * temperature
rate_factor = np.exp(-(barrier - barrier_zero) / kT)
surface_fraction = (r_star / (thickness / 2))**3
shear_limit = np.sqrt((g - w) / (2 * mu * shear_factor))
limit_strain = dilation + shear_strain * shear_limit / shear
assert close(direction_energy(C_iso, limit_strain)[0], g, 1e-9)
assert w_shear > g


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def meV_per_unit(density):
    return density * unit_volume / charge * 1e3


show("Young modulus", E / 1e9, "GPa")
show("Poisson ratio", nu)
show("linear misfit", 100 * eps, "percent")
show("exact free volume change", 100 * ((1 + eps)**3 - 1), "percent")
show("bulk modulus K", K / 1e9, "GPa")
show("shear modulus mu", mu / 1e9, "GPa")
show("constrained/free expansion alpha", alpha)
show("constrained linear strain", 100 * alpha * eps, "percent")
show("strain energy w, formula", w / 1e6, "MJ/m3")
show("strain energy, finite elements", (fem_in + fem_out) / 1e6, "MJ/m3")
show("strain energy, direction average", w_direction / 1e6, "MJ/m3")
show("energy inside sphere", (1 - alpha) * w / 1e6, "MJ/m3")
show("energy in matrix", alpha * w / 1e6, "MJ/m3")
show("stress inside sphere", sigma_in / 1e9, "GPa")
show("matrix hoop stress at interface", hoop_out / 1e9, "GPa")
show("energy for rigid matrix", w_rigid / 1e6, "MJ/m3")
show("energy if 1 percent were volumetric", w / 9e6, "MJ/m3")
show("volume per HfO2 unit, rough", unit_volume * 1e27, "nm3")
show("w per HfO2 unit", meV_per_unit(w), "meV")
show("chosen driving force per HfO2 unit", drive_meV, "meV")
show("driving force g", g / 1e6, "MJ/m3")
show("net driving force g-w", (g - w) / 1e6, "MJ/m3")
show("chosen interface energy", gamma, "J/m2")
show("anneal temperature", temperature, "K", 5)
show("thermal energy kT", kT / charge, "eV")
show("critical radius without strain", r_zero * 1e9, "nm")
show("critical radius with strain", r_star * 1e9, "nm")
show("barrier without strain", barrier_zero / charge, "eV")
show("barrier with strain", barrier / charge, "eV")
show("barrier with strain over kT", barrier / kT)
show("barrier ratio, with/without strain", barrier / barrier_zero)
show("Boltzmann factor of added barrier", rate_factor, digits=3)
show("HfO2 units in critical nucleus", units_in_nucleus, digits=3)
show("film thickness", thickness * 1e9, "nm")
show("free-shell energy reduction", 100 * surface_fraction, "percent", 3)
show("nucleus/matrix modulus ratio in soft case", soft_factor)
show("energy change for soft nucleus", 100 * (w_soft / w - 1), "percent", 3)
show("Zener ratio in anisotropic case", zener)
show("energy change from anisotropy", 100 * (w_cubic / w - 1), "percent", 3)
show("monoclinic tensor shear, rough", shear)
show("shear energy if unaccommodated", w_shear / 1e6, "MJ/m3")
show("shear energy per HfO2 unit", meV_per_unit(w_shear), "meV")
show("shear energy over dilatational energy", w_shear / w)
show("largest uniform tensor shear for sphere growth", shear_limit, digits=3)
print("all assertions hold")
```

Output:

```
Young modulus: 200 GPa
Poisson ratio: 0.3
linear misfit: 1 percent
exact free volume change: 3.03 percent
bulk modulus K: 166.7 GPa
shear modulus mu: 76.92 GPa
constrained/free expansion alpha: 0.619
constrained linear strain: 0.619 percent
strain energy w, formula: 28.57 MJ/m3
strain energy, finite elements: 28.57 MJ/m3
strain energy, direction average: 28.57 MJ/m3
energy inside sphere: 10.88 MJ/m3
energy in matrix: 17.69 MJ/m3
stress inside sphere: -1.905 GPa
matrix hoop stress at interface: 0.9524 GPa
energy for rigid matrix: 75 MJ/m3
energy if 1 percent were volumetric: 3.175 MJ/m3
volume per HfO2 unit, rough: 0.034 nm3
w per HfO2 unit: 6.063 meV
chosen driving force per HfO2 unit: 30 meV
driving force g: 141.4 MJ/m3
net driving force g-w: 112.8 MJ/m3
chosen interface energy: 0.05 J/m2
anneal temperature: 873.15 K
thermal energy kT: 0.07524 eV
critical radius without strain: 0.7074 nm
critical radius with strain: 0.8865 nm
barrier without strain: 0.6541 eV
barrier with strain: 1.027 eV
barrier with strain over kT: 13.65
barrier ratio, with/without strain: 1.571
Boltzmann factor of added barrier: 0.007
HfO2 units in critical nucleus: 85.8
film thickness: 10 nm
free-shell energy reduction: 0.557 percent
nucleus/matrix modulus ratio in soft case: 0.8
energy change for soft nucleus: -8.7 percent
Zener ratio in anisotropic case: 1.5
energy change from anisotropy: -1.39 percent
monoclinic tensor shear, rough: 0.08
shear energy if unaccommodated: 515.8 MJ/m3
shear energy per HfO2 unit: 109.4 meV
shear energy over dilatational energy: 18.05
largest uniform tensor shear for sphere growth: 0.0374
all assertions hold
```
